# Alternating-twist graphene as decoupled bilayers, and their mixing by a field: test program

```python
"""
Result under test: alternating-twist N-layer graphene equals independent
twisted bilayers with tunnelling multiplied by 2 cos(pi k/(N+1)), plus one
free Dirac cone for odd N. The trilayer magic angle is therefore sqrt(2)
larger (in sin(theta/2)), and a perpendicular field mixes cone and bilayer.

Symbols: theta twist angle; k_theta = 2 K sin(theta/2); w_aa, w_ab tunnelling
energies; alpha = w_ab/(hbar v k_theta); kappa = w_aa/w_ab; delta potential
energy step between neighbouring sheets; Z weight of the flat-sector Dirac
node on its zero-momentum component. Energies in eV, lengths in nm.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

A_LAT = 0.246
D_LAYER = 0.335
V_F = 9.0e5
W_AA, W_AB = 0.080, 0.110
FIELD = 0.03                      # internal field in V/nm
HV = sc.hbar * V_F / sc.e * 1e9   # eV nm
K_D = 4 * np.pi / (3 * A_LAT)
KAPPA = W_AA / W_AB
ROOT2 = np.sqrt(2)
DEG = np.pi / 180
Q = np.array([[0, -1], [np.sqrt(3) / 2, 0.5], [-np.sqrt(3) / 2, 0.5]])
B1, B2 = Q[1] - Q[0], Q[2] - Q[0]
HOPS = [(0, 0), (1, 0), (0, 1)]


def k_theta(theta):
    return 2 * K_D * np.sin(theta / 2)


def lattice(radius, centre):
    """Momentum sites of odd and even sheets, in units of k_theta."""
    odd, even = {}, {}
    for m in range(-9, 10):
        for n in range(-9, 10):
            p = m * B1 + n * B2
            if np.hypot(*(p - centre)) <= radius:
                odd[(m, n)] = p
            if np.hypot(*(p + Q[0] - centre)) <= radius:
                even[(m, n)] = p + Q[0]
    return odd, even


def hamiltonian(n_layers, theta, k=(0.0, 0.0), scale=1.0, radius=4.1,
                centre=(0.0, 0.0), rotate=False, bias=None,
                shift_phase=0.0, remote=0.0):
    """Sheet-by-sheet continuum Hamiltonian; k is measured from odd K."""
    k, centre = np.array(k), np.array(centre)
    sites = lattice(radius, centre)
    order = [{s: i for i, s in enumerate(x)} for x in sites]
    sizes = [2 * len(sites[layer % 2]) for layer in range(n_layers)]
    start = np.concatenate(([0], np.cumsum(sizes)))
    h = np.zeros((start[-1], start[-1]), complex)
    for layer in range(n_layers):
        kind = layer % 2          # 0: odd sheets 1,3,..; 1: even sheets
        angle = (theta / 2 if kind else -theta / 2) if rotate else 0.0
        for i, p in enumerate(sites[kind].values()):
            x, y = k + k_theta(theta) * p
            j = start[layer] + 2 * i
            h[j, j + 1] = HV * (x - 1j * y) * np.exp(1j * angle)
            h[j + 1, j] = np.conj(h[j, j + 1])
            if bias is not None:
                h[j, j] = h[j + 1, j + 1] = bias[layer]
    for layer in range(n_layers - 1):
        lo, le = (layer, layer + 1) if layer % 2 == 0 else (layer + 1, layer)
        for (m, n), i in order[0].items():
            for j, (dm, dn) in enumerate(HOPS):
                target = order[1].get((m + dm, n + dn))
                if target is None:
                    continue
                ph = np.exp(2j * np.pi * j / 3)
                t = scale * np.array([[W_AA, W_AB * np.conj(ph)],
                                      [W_AB * ph, W_AA]])
                if lo == 2:       # optional lateral shift of third sheet
                    t = t * np.exp(1j * shift_phase * j)
                r, c = start[lo] + 2 * i, start[le] + 2 * target
                h[r:r + 2, c:c + 2] = t
                h[c:c + 2, r:r + 2] = t.conj().T
    if remote and n_layers == 3:
        for i in range(sizes[0]):
            h[i, start[2] + i] = h[start[2] + i, i] = remote
    return h


def velocity_matrix(n_layers, theta, k=(0.0, 0.0), **options):
    """dH/dkx in units of hbar v (H is linear in k)."""
    step = 0.01
    k2 = (k[0] + step, k[1])
    return (hamiltonian(n_layers, theta, k2, **options)
            - hamiltonian(n_layers, theta, k, **options)) / (HV * step)


def slow_speed(n_layers, theta, count, k=(0.0, 0.0), **options):
    """Smallest |velocity|/v among the states nearest zero energy."""
    e, vec = np.linalg.eigh(hamiltonian(n_layers, theta, k, **options))
    low = vec[:, np.argsort(abs(e))[:count]]
    vel = velocity_matrix(n_layers, theta, k, **options)
    return min(abs(np.linalg.eigvalsh(low.conj().T @ vel @ low)))


def node(theta, scale=1.0, radius=4.1):
    """Signed Dirac velocity/v and weight Z of a bilayer node."""
    h = hamiltonian(2, theta, scale=scale, radius=radius)
    e, vec = np.linalg.eigh(h)
    pick = np.argsort(abs(e))[:2]
    assert max(abs(e[pick])) < 1e-9
    psi = vec[:, pick]
    s = 2 * list(lattice(radius, np.zeros(2))[0]).index((0, 0))
    psi = psi @ np.linalg.inv(psi[s:s + 2])
    norm = np.vdot(psi[:, 0], psi[:, 0]).real
    vel = velocity_matrix(2, theta, scale=scale, radius=radius)
    v = np.vdot(psi[:, 0], vel @ psi[:, 1]) / norm
    assert abs(v.imag) < 1e-8
    return v.real, 1 / norm


# Layer decoupling, tested on full spectra with the Pauli rotation kept
k_test, th_test = np.array([0.13, -0.07]), 1.4 * DEG
map_error = 0.0
for n in (3, 4, 5):
    full = np.linalg.eigvalsh(hamiltonian(n, th_test, k_test, rotate=True))
    parts = []
    for j in range(1, n // 2 + 1):
        lam = 2 * np.cos(np.pi * j / (n + 1))
        parts.extend(np.linalg.eigvalsh(
            hamiltonian(2, th_test, k_test, scale=lam, rotate=True)))
    if n % 2:
        for p in lattice(4.1, np.zeros(2))[0].values():
            cone = HV * np.hypot(*(k_test + k_theta(th_test) * p))
            parts.extend([cone, -cone])
    map_error = max(map_error, np.max(abs(full - np.sort(parts))))
assert map_error < 1e-10

# Shifting one outer sheet by a non-lattice vector must spoil the map
aligned = np.linalg.eigvalsh(hamiltonian(3, th_test, k_test))
shifted = np.linalg.eigvalsh(
    hamiltonian(3, th_test, k_test, shift_phase=2 * np.pi / 3))
shift_change = np.max(abs(aligned - shifted))
assert shift_change > 1e-3

# Dirac velocity: truncated formula, and slope of the larger calculation
for th in (1.0 * DEG, 1.6 * DEG, 2.5 * DEG):
    al = W_AB / (HV * k_theta(th))
    z_formula = 1 / (1 + 3 * al**2 * (1 + KAPPA**2))
    v_num, z_num = node(th, radius=1.1)
    assert abs(v_num - (1 - 3 * al**2) * z_formula) < 1e-8
    assert abs(z_num - z_formula) < 1e-8
k_small = 1e-4
e_slope = np.linalg.eigvalsh(hamiltonian(2, 2 * DEG, (k_small, 0.0)))
slope = min(abs(e_slope)) / (HV * k_small)
assert abs(slope - abs(node(2 * DEG)[0])) < 2e-3

# Magic angles: bilayer root, trilayer from its own full Hamiltonian
theta2 = brentq(lambda t: node(t)[0], 0.85 * DEG, 1.35 * DEG, xtol=1e-12)
theta2_big = brentq(lambda t: node(t, radius=5.1)[0],
                    0.85 * DEG, 1.35 * DEG, xtol=1e-12)
assert abs(theta2_big / theta2 - 1) < 1e-3


def minimum_angle(n_layers, low, high, rotate):
    count = 2 if n_layers == 2 else 4
    res = minimize_scalar(
        lambda t: slow_speed(n_layers, t * DEG, count, rotate=rotate)**2,
        bounds=(low, high), method="bounded", options={"xatol": 1e-7})
    return res.x * DEG, np.sqrt(res.fun)


theta3, _ = minimum_angle(3, 1.3, 1.75, False)
ratio = np.sin(theta3 / 2) / np.sin(theta2 / 2)
assert abs(ratio - ROOT2) < 1e-4
theta2_rot, _ = minimum_angle(2, 0.92, 1.25, True)
theta3_rot, speed_rot = minimum_angle(3, 1.3, 1.75, True)
assert abs(theta3_rot / theta2_rot - ROOT2) < 5e-3


def flat_width(theta, scale, n_grid=9):
    low, high = 1e9, -1e9
    for i in range(n_grid):
        for j in range(n_grid):
            k_unit = (i * B1 + j * B2) / n_grid
            e = np.linalg.eigvalsh(hamiltonian(
                2, theta, k_theta(theta) * k_unit, scale=scale,
                centre=-k_unit))
            mid = len(e) // 2
            low, high = min(low, e[mid - 1]), max(high, e[mid])
    return high - low


width2, width3 = flat_width(theta2, 1.0), flat_width(theta3, ROOT2)
assert abs(width3 / width2 - ROOT2) < 5e-3

# Field mixing near odd K: full trilayer against four-level formula
small = 1e-4
for th in (theta3, 1.9 * DEG):
    v_star, z = node(th, ROOT2)
    for hvk in (0.0, 1.5e-4):
        e = np.linalg.eigvalsh(hamiltonian(
            3, th, (hvk / HV, 0.0), bias=(small, 0, -small)))
        e = np.sort(e[np.argsort(abs(e))[:4]])
        root = np.sqrt((hvk * (1 - v_star) / 2)**2 + z * small**2)
        model = np.sort([s * hvk * (1 + v_star) / 2 + r * root
                         for s in (1, -1) for r in (1, -1)])
        assert np.max(abs(e - model)) < 0.01 * small

# Worked field: splitting, mixing, and the node at even K
delta = FIELD * D_LAYER
bias = (delta, 0.0, -delta)
v_star, z_node = node(theta3, ROOT2)
e_bias, vec_bias = np.linalg.eigh(hamiltonian(3, theta3, bias=bias))
upper = np.where(e_bias > 0)[0][:2]
split_full = e_bias[upper].mean()
n_odd = 2 * len(lattice(4.1, np.zeros(2))[0])
anti = (vec_bias[:n_odd] - vec_bias[-n_odd:]) / ROOT2
cone_weight = np.sum(abs(anti[:, upper])**2) / 2
assert 0.2 < cone_weight < 0.8
k_even = -k_theta(theta3) * Q[0]
e_even = np.linalg.eigvalsh(hamiltonian(
    3, theta3, k_even, centre=Q[0], bias=bias))
pinned = np.sort(abs(e_even))[:2]
assert max(pinned) < 1e-9
speed_even0 = slow_speed(3, theta3, 2, k_even, centre=Q[0])
speed_even = slow_speed(3, theta3, 2, k_even, centre=Q[0], bias=bias)


def bias_blocks(n):
    """Unit-step bias in singular-vector basis of the layer chain."""
    n_o, n_e = (n + 1) // 2, n // 2
    w = np.array([[float(abs(2 * i - (2 * j + 1)) == 1)
                   for j in range(n_e)] for i in range(n_o)])
    left, _, right = np.linalg.svd(w)
    u = (n - 1) / 2 - np.arange(n)
    return (left.T @ np.diag(u[::2]) @ left,
            right @ np.diag(u[1::2]) @ right.T)


odd3, _ = bias_blocks(3)
odd4, even4 = bias_blocks(4)
odd5, even5 = bias_blocks(5)
assert np.max(abs(np.diag(odd3))) < 1e-12
assert abs(abs(odd3[0, 1]) - 1) < 1e-12
assert np.max(abs(np.diag(odd5))) < 1e-12
assert np.max(abs(np.diag(even5))) < 1e-12
assert abs(odd5[0, 2]) < 1e-12 and abs(odd5[1, 2]) > 0.1
bias4 = odd4[0, 0] - even4[0, 0]
assert abs(bias4) > 0.1 and abs(odd4[0, 1]) > 0.1

# Neglected effects
moire = A_LAT / (2 * np.sin(theta3 / 2))
area = np.sqrt(3) / 2 * moire**2
temperature = 4.0
kt = sc.k * temperature / sc.e


def transferred_density(n_grid):
    """Electrons per nm^2 gained by sheet 3 and lost by sheet 1."""
    total = 0.0
    for i in range(n_grid):
        for j in range(n_grid):
            k_unit = ((i + 0.5) * B1 + (j + 0.5) * B2) / n_grid
            e, vec = np.linalg.eigh(hamiltonian(
                3, theta3, k_theta(theta3) * k_unit, centre=-k_unit,
                bias=bias))
            size = 2 * len(lattice(4.1, -k_unit)[0])
            weight = abs(vec)**2
            diff = weight[-size:].sum(axis=0) - weight[:size].sum(axis=0)
            total += diff @ expit(-e / kt) / 2
    return 4 * total / n_grid**2 / area


dn_coarse, dn = transferred_density(12), transferred_density(18)
assert dn > 0 and abs(dn_coarse / dn - 1) < 0.2   # grid error of estimate
field_out = FIELD + sc.e * dn * 1e18 / sc.epsilon_0 * 1e-9
eps_gate, eps_coul = 3.5, 6.0
coulomb = sc.e / (4 * np.pi * sc.epsilon_0 * eps_coul * moire * 1e-9)

remote = 0.010
e_rem = np.linalg.eigvalsh(hamiltonian(3, theta3, remote=remote))
e_rem = np.sort(e_rem[np.argsort(abs(e_rem))[:4]])
assert np.max(abs(e_rem[:2] + remote)) < 1e-9

phi = np.linspace(0, 2 * np.pi, 181)
kx = K_D + k_theta(theta3) * np.cos(phi)
ky = k_theta(theta3) * np.sin(phi)
bond = A_LAT / np.sqrt(3)
f_sum = sum(np.exp(1j * bond * (kx * np.cos(b) + ky * np.sin(b)))
            for b in np.array([90, 210, 330]) * DEG)
tb_ratio = abs(f_sum) * 2 / (np.sqrt(3) * A_LAT * k_theta(theta3))
curvature = np.max(abs(tb_ratio - 1))

alpha2 = W_AB / (HV * k_theta(theta2))
theta_trunc = 2 * np.arcsin(np.sqrt(3) * W_AB / (HV * 2 * K_D))
print(f"lattice constant {A_LAT:.3f} nm, spacing {D_LAYER:.3f} nm")
print(f"Dirac velocity {V_F:.2e} m/s; hbar v {HV:.4f} eV nm")
print(f"w_AA {W_AA*1e3:.0f} meV, w_AB {W_AB*1e3:.0f} meV")
print(f"kappa {KAPPA:.4f}; K {K_D:.3f} 1/nm")
print(f"largest error of layer map, N=3,4,5: {map_error:.1e} eV")
for n in range(2, 7):
    lams = [2 * np.cos(np.pi * j / (n + 1)) for j in range(1, n // 2 + 1)]
    top = 2 * np.arcsin(lams[0] * np.sin(theta2 / 2)) / DEG
    print(f"N={n}: factors", " ".join(f"{x:.4f}" for x in lams),
          f"; largest magic angle {top:.3f} deg")
print(f"bilayer alpha at magic angle {alpha2:.4f}")
print(f"bilayer magic angle, truncated formula {theta_trunc/DEG:.3f} deg")
print(f"bilayer magic angle, larger basis {theta2/DEG:.4f} deg")
print(f"same, still larger basis {theta2_big/DEG:.4f} deg")
print(f"trilayer magic angle, full trilayer {theta3/DEG:.4f} deg")
print(f"ratio of sin(theta/2) {ratio:.6f}; sqrt(2) {ROOT2:.6f}")
print(f"trilayer k_theta {k_theta(theta3):.4f} 1/nm")
print(f"trilayer hbar v k_theta {HV*k_theta(theta3)*1e3:.1f} meV")
print(f"trilayer moire period {moire:.2f} nm")
print(f"flat-pair width: bilayer {width2*1e3:.2f} meV")
print(f"flat-pair width: trilayer {width3*1e3:.2f} meV")
print(f"internal field {FIELD*10:.2f} MV/cm; delta {delta*1e3:.2f} meV")
print(f"node weight Z {z_node:.4f}; sqrt(Z) {np.sqrt(z_node):.4f}")
print(f"odd-K node shift, formula {np.sqrt(z_node)*delta*1e3:.3f} meV")
print(f"odd-K node shift, full {split_full*1e3:.3f} meV")
print(f"free-cone weight of shifted node {cone_weight:.4f}")
print(f"even-K node energy with field {max(pinned)*1e3:.1e} meV")
print(f"even-K speed/v: no field {speed_even0:.5f}, field {speed_even:.5f}")
print(f"N=4 bias of first bilayer / layer step {abs(bias4):.4f}")
print(f"N=4 odd-sheet sector mixing / layer step {abs(odd4[0,1]):.4f}")
print(f"N=5 mixing / layer step: bilayers, odd sheets {abs(odd5[0,1]):.4f}")
print(f"N=5 mixing / layer step: second-free {abs(odd5[1,2]):.4f}")
print("Neglected effects:")
print(f"Pauli rotation: bilayer angle {theta2_rot/DEG:.4f} deg")
print(f"Pauli rotation: trilayer angle {theta3_rot/DEG:.4f} deg")
print(f"Pauli rotation: least trilayer speed/v {speed_rot:.5f}")
print(f"curved graphene dispersion at k_theta {curvature*100:.2f} percent")
print(f"assumed outer-sheet hopping {remote*1e3:.1f} meV (rough)")
print(f"it moves cone to {e_rem[0]*1e3:.2f} meV")
print(f"it moves flat-sector node to {e_rem[2:].mean()*1e3:.2f} meV")
print(f"lateral shift, 1.4 deg: largest change at k_test {shift_change*1e3:.1f} meV")
print(f"Coulomb energy, eps_r={eps_coul:.0f}: {coulomb*1e3:.1f} meV")
print(f"thermal energy at {temperature:.0f} K {kt*1e3:.3f} meV")
print(f"charge moved between outer sheets {dn*1e14:.2e} 1/cm2")
print(f"same on coarser grid {dn_coarse*1e14:.2e} 1/cm2")
print(f"applied D/epsilon_0 with screening {field_out*10:.2f} MV/cm")
print(f"gate field, eps_r={eps_gate}: {field_out*10/eps_gate:.2f} MV/cm")
print("success")
```

Output:

```
lattice constant 0.246 nm, spacing 0.335 nm
Dirac velocity 9.00e+05 m/s; hbar v 0.5924 eV nm
w_AA 80 meV, w_AB 110 meV
kappa 0.7273; K 17.028 1/nm
largest error of layer map, N=3,4,5: 4.3e-15 eV
N=2: factors 1.0000 ; largest magic angle 1.072 deg
N=3: factors 1.4142 ; largest magic angle 1.515 deg
N=4: factors 1.6180 0.6180 ; largest magic angle 1.734 deg
N=5: factors 1.7321 1.0000 ; largest magic angle 1.856 deg
N=6: factors 1.8019 1.2470 0.4450 ; largest magic angle 1.931 deg
bilayer alpha at magic angle 0.5831
bilayer magic angle, truncated formula 1.082 deg
bilayer magic angle, larger basis 1.0715 deg
same, still larger basis 1.0721 deg
trilayer magic angle, full trilayer 1.5154 deg
ratio of sin(theta/2) 1.414214; sqrt(2) 1.414214
trilayer k_theta 0.4503 1/nm
trilayer hbar v k_theta 266.8 meV
trilayer moire period 9.30 nm
flat-pair width: bilayer 2.45 meV
flat-pair width: trilayer 3.47 meV
internal field 0.30 MV/cm; delta 10.05 meV
node weight Z 0.2073; sqrt(Z) 0.4553
odd-K node shift, formula 4.576 meV
odd-K node shift, full 4.573 meV
free-cone weight of shifted node 0.4997
even-K node energy with field 4.2e-13 meV
even-K speed/v: no field 0.00000, field 0.00048
N=4 bias of first bilayer / layer step 0.1056
N=4 odd-sheet sector mixing / layer step 0.8944
N=5 mixing / layer step: bilayers, odd sheets 1.1547
N=5 mixing / layer step: second-free 1.6330
Neglected effects:
Pauli rotation: bilayer angle 1.0715 deg
Pauli rotation: trilayer angle 1.5154 deg
Pauli rotation: least trilayer speed/v 0.00078
curved graphene dispersion at k_theta 1.65 percent
assumed outer-sheet hopping 10.0 meV (rough)
it moves cone to -10.00 meV
it moves flat-sector node to 4.73 meV
lateral shift, 1.4 deg: largest change at k_test 56.7 meV
Coulomb energy, eps_r=6: 25.8 meV
thermal energy at 4 K 0.345 meV
charge moved between outer sheets 2.79e+11 1/cm2
same on coarser grid 2.78e+11 1/cm2
applied D/epsilon_0 with screening 0.80 MV/cm
gate field, eps_r=3.5: 0.23 MV/cm
success
```
